**Event-driven switching under a ramp, and the cost of frozen rates**

The next event time solves \(\int R\,dt=\xi\), where \(R\) is the total exit rate and \(\xi\) an exponential random number of mean one; the channel is drawn with the rates at the event time. Freezing \(R\) between events makes the mean wait too long by the fraction \(\varepsilon=R'/R^2\) when \(\varepsilon\) is small and the rate is smooth over a few waits. The program asserts that simulated switching voltages agree with the master equation in mean, spread and distribution, and that outdated channel rates give a wrong mean when backward hops matter. It also asserts the one-hop mean waits, the small-\(\varepsilon\) error for rising and falling sinusoidal voltages, and the frozen mean found by quadrature. For a voltage refreshed in steps \(\Delta V\), it asserts a delay near \(\Delta V/2\) with start-of-step values and a second-order error with midpoint values, both for small steps. In the three-hop example the mean switching voltage is 0.8186 V. With the ramp started at 0.70 V, frozen rates raise the mean from 0.82 V to 1.26 V. With 10 mV refresh steps the shift is 4.9 mV for start values and −0.14 mV for midpoint values.

## Program and output

```python
"""Kinetic Monte Carlo of resistive switching under a voltage ramp V = beta*t.

Result under test: the next event time solves (integral of total rate) = xi,
xi a unit exponential number, and the channel is chosen with the rates at the
event time. Freezing the total rate R between events makes the mean wait too
long by the fraction eps = R'/R^2 when eps is small, and fails when eps is
large. Refreshing the frozen voltage every dV delays switching by about dV/2
(start-of-step value) or leaves an error of order dV^2 (midpoint value).

State n = 0, 1, 2 counts completed hops; n = 3 is the switched cell.
barrier: hop barriers (eV); lever: barrier lowering in eV per volt;
theta: time in which the ramp raises a forward rate by the factor e.
"""
import numpy as np
from scipy.constants import k as kB, e as q, hbar, m_e, Julian_year
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.linalg import expm
from scipy.special import exp1

rng = np.random.default_rng(12345)
T = 300.0                                  # K
nu = 1e13                                  # attempt frequency, 1/s
barrier_set = np.array([1.30, 1.38, 1.49])  # eV
gap = np.array([2.0, 1.75, 1.5])           # nm, before each hop
hop, charge, local_factor = 0.25, 2, 6.0   # nm, units of e, local/mean field
beta = 0.5                                 # V/s
lever = charge * local_factor * hop / (2 * gap)
thermal = kB * T / q                       # eV
theta = thermal / (lever * beta)           # s
states = np.arange(3)
T_all = np.full(3, T)
samples = 20000


def hop_rates(n, V, barrier, temp=T_all):
    """Forward and backward rates out of state n at voltage V."""
    kT = kB * temp[n] / q
    m = np.maximum(n - 1, 0)
    up = nu * np.exp(-(barrier[n] - lever[n] * V) / kT)
    down = nu * np.exp(-(barrier[m] + lever[m] * V) / kT)
    return up, np.where(n > 0, down, 0.0)


def integrated_rate(n, t0, t1, barrier):
    up0, down0 = hop_rates(n, beta * t0, barrier)
    up1, down1 = hop_rates(n, beta * t1, barrier)
    m = np.maximum(n - 1, 0)
    return theta[n] * (up1 - up0) + theta[m] * (down0 - down1)


def simulate(barrier, v_start, mode):
    """Switching voltages. Modes: exact, frozen, old_choice.

    old_choice draws exact times but picks channels with outdated rates.
    """
    t = np.full(samples, v_start / beta)
    n = np.zeros(samples, dtype=int)
    active = np.arange(samples)
    while active.size:
        s, t0 = n[active], t[active]
        xi = rng.exponential(size=active.size)
        up, down = hop_rates(s, beta * t0, barrier)
        if mode == "frozen":
            t1 = t0 + xi / (up + down)
        else:
            low = t0
            high = t0 + theta[s] * np.log1p(xi / (up * theta[s]))
            for _ in range(48):
                mid = 0.5 * (low + high)
                late = integrated_rate(s, t0, mid, barrier) > xi
                high = np.where(late, mid, high)
                low = np.where(late, low, mid)
            t1 = 0.5 * (low + high)
        if mode == "exact":
            up, down = hop_rates(s, beta * t1, barrier)
        forward = rng.random(active.size) < up / (up + down)
        n[active] = s + np.where(forward, 1, -1)
        t[active] = t1
        active = active[n[active] < 3]
    return beta * t


def simulate_refreshed(barrier, dV):
    """Frozen rates, with the wait discarded and redrawn at each step edge."""
    t = np.zeros(samples)
    n = np.zeros(samples, dtype=int)
    cell = np.zeros(samples, dtype=int)
    active = np.arange(samples)
    while active.size:
        up, down = hop_rates(n[active], cell[active] * dV, barrier)
        t1 = t[active] + rng.exponential(size=active.size) / (up + down)
        edge = (cell[active] + 1) * dV / beta
        crossed = t1 >= edge
        forward = rng.random(active.size) < up / (up + down)
        t[active] = np.where(crossed, edge, t1)
        cell[active] += crossed
        n[active] += np.where(crossed, 0, np.where(forward, 1, -1))
        active = active[n[active] < 3]
    return beta * t


def generator(V, barrier, temp=T_all):
    up, down = hop_rates(states, V, barrier, temp)
    return np.diag(-(up + down)) + np.diag(up[:2], -1) + np.diag(down[1:], 1)


def master(barrier, v0, v1, temp=T_all):
    """Mean, spread and survival curve from the master equation."""
    def matrix(V):
        A = np.zeros((5, 5))
        A[:3, :3] = generator(V, barrier, temp) / beta
        A[3, :3] = 1.0
        A[4, :3] = 2 * V
        return A
    sol = solve_ivp(lambda V, y: matrix(V) @ y, (v0, v1), [1.0, 0, 0, 0, 0],
                    method="Radau", jac=lambda V, y: matrix(V), rtol=1e-8,
                    atol=1e-12, max_step=0.01,
                    t_eval=np.linspace(v0, v1, 3001))
    assert sol.success
    survival = sol.y[:3].sum(axis=0)
    assert abs(survival[-1]) < 1e-8
    mean = v0 + sol.y[3, -1]
    spread = np.sqrt(v0**2 + sol.y[4, -1] - mean**2)
    return mean, spread, sol.t, survival


def staircase_mean(barrier, dV, offset):
    """Mean switching voltage for a staircase, by matrix exponentials."""
    p, total, k = np.array([1.0, 0.0, 0.0]), 0.0, 0
    while p.sum() > 1e-14:
        A = np.zeros((4, 4))
        A[:3, :3] = generator((k + offset) * dV, barrier)
        A[3, :3] = 1.0
        y = expm(A * dV / beta) @ np.append(p, 0.0)
        p, total, k = y[:3], total + y[3], k + 1
    return beta * total


def standard_error(x):
    return x.std(ddof=1) / np.sqrt(x.size)


# Exact simulation against the master equation: mean, spread, distribution
mean_me, sd_me, v_grid, surv = master(barrier_set, 0.0, 1.1)
v_exact = simulate(barrier_set, 0.0, "exact")
assert abs(v_exact.mean() - mean_me) < 4.5 * standard_error(v_exact)
assert abs(v_exact.std() / sd_me - 1) < 0.03
ordered = np.sort(v_exact)
cdf = 1 - np.interp(ordered, v_grid, surv)
rank = np.arange(samples)
ks = max(np.max(cdf - rank / samples), np.max((rank + 1) / samples - cdf))
assert ks < 2.0 / np.sqrt(samples)

# Low barriers: backward hops matter, and outdated channel choice is wrong
barrier_low = np.array([0.70, 0.70, 0.70])
low_me = master(barrier_low, 0.0, 0.5)[0]
low_exact = simulate(barrier_low, 0.0, "exact")
low_old = simulate(barrier_low, 0.0, "old_choice")
assert abs(low_exact.mean() - low_me) < 4.5 * standard_error(low_exact)
assert abs(low_old.mean() - low_me) > 5 * standard_error(low_old)

# One forward hop: exact and frozen mean waits at several start voltages
wait_rows = []
for v in (0.70, 0.80, 0.90):
    R = float(hop_rates(0, v, barrier_set)[0])
    th = theta[0]
    eps = 1 / (R * th)
    formula = th * np.exp(1 / eps) * exp1(1 / eps)
    by_survival = quad(lambda s: np.exp(-R * th * np.expm1(s / th)), 0,
                       th * np.log1p(45 * eps), epsabs=1e-13)[0]
    by_sampling = quad(lambda y: np.exp(-y) * th * np.log1p(eps * y), 0, 60,
                       epsabs=1e-13, limit=200)[0]
    assert abs(by_survival / formula - 1) < 1e-6
    assert abs(by_sampling / formula - 1) < 1e-6
    wait_rows.append((v, eps, formula, 1 / R))

# Small eps: largest gap between survival curves is 2 exp(-2) eps
R = float(hop_rates(0, 1.0, barrier_set)[0])
eps_small = 1 / (R * theta[0])
y = np.linspace(0, 20, 200001)
distance = np.max(np.abs(np.exp(-y)
                         - np.exp(-np.expm1(eps_small * y) / eps_small)))
assert abs(distance / (2 * np.exp(-2) * eps_small) - 1) < 0.02

# Sinusoidal voltage, rising and falling: relative error of mean wait is eps
for sign in (1, -1):
    R = float(hop_rates(0, 0.95, barrier_set)[0])
    omega, swing = 2 * np.pi, 0.05
    t = np.linspace(0, 40 / R, 200001)
    r = hop_rates(0, 0.95 + sign * swing * np.sin(omega * t), barrier_set)[0]
    wait = trapezoid(np.exp(-cumulative_trapezoid(r, t, initial=0)), t)
    eps = sign * lever[0] * swing * omega / (thermal * R)
    assert abs((1 / R - wait) * R / eps - 1) < 0.05

# Rates frozen between events, ramp started at 0.70 V: simulation, quadrature
v_start = 0.70
exact_start = master(barrier_set, v_start, 1.1)[0]
v_frozen = simulate(barrier_set, v_start, "frozen")
R0 = float(hop_rates(0, v_start, barrier_set)[0])


def later_waits(s):
    r1 = float(hop_rates(1, v_start + beta * s, barrier_set)[0])
    r2 = float(hop_rates(2, v_start + beta * s, barrier_set)[0])
    return R0 * np.exp(-R0 * s) * (1 / r1 + r1 / (r1 + 1 / theta[2]) / r2)


frozen_start = v_start + beta * (1 / R0 + quad(later_waits, 0, 3, limit=300,
                                               points=[0.1, 0.5])[0])
assert abs(v_frozen.mean() - frozen_start) < 4.5 * standard_error(v_frozen)

# Staircase, one hop: integrated rate at step edges, and shift of the mean
r_zero = float(hop_rates(0, 0.0, barrier_set)[0])
dV = 0.05
x = dV * lever[0] / thermal
centres = (np.arange(20) + 0.5) * dV
stair_sum = np.sum(hop_rates(0, centres, barrier_set)[0]) * dV / beta
smooth = quad(lambda v: float(hop_rates(0, v, barrier_set)[0]) / beta,
              0, 1.0, epsabs=1e-9, epsrel=1e-11, limit=200)[0]
assert abs(stair_sum / smooth / ((x / 2) / np.sinh(x / 2)) - 1) < 1e-7
dV = 0.005
r = hop_rates(0, (np.arange(240) + 0.5) * dV, barrier_set)[0]
edge_sum = np.concatenate(([0.0], np.cumsum(r * dV / beta)[:-1]))
one_stair = beta * np.sum(np.exp(-edge_sum) * -np.expm1(-r * dV / beta) / r)
u = r_zero * theta[0]
one_exact = beta * theta[0] * np.exp(u) * exp1(u)
one_shift = one_stair - one_exact
assert abs(one_shift / (-dV**2 * lever[0] / (24 * thermal)) - 1) < 0.05

# Staircase, full chain: first-order delay and second-order midpoint error
steps = (0.010, 0.020, 0.050, 0.100)
shift_start = [staircase_mean(barrier_set, d, 0.0) - mean_me for d in steps]
shift_mid = [staircase_mean(barrier_set, d, 0.5) - mean_me for d in steps]
assert abs(shift_start[0] / (steps[0] / 2) - 1) < 0.05
assert abs(shift_mid[1] / shift_mid[0] - 4) < 0.3
for i in (0, 1):
    assert abs(shift_start[i] - steps[i] / 2 - shift_mid[i]) < 0.01 * steps[i]
assert all(0 < s < d for s, d in zip(shift_start, steps))
v_refresh = simulate_refreshed(barrier_set, steps[2])
assert (abs(v_refresh.mean() - mean_me - shift_start[2])
        < 4.5 * standard_error(v_refresh))

# Sizes of neglected effects, with rough device values
current0, thermal_res = 1e-6, 1e6          # A at 2.0 nm gap, K/W
tunnel_barrier, mass_ratio = 1.0, 0.2      # eV, units of m_e
kappa = np.sqrt(2 * mass_ratio * m_e * tunnel_barrier * q) / hbar
current = current0 * np.exp(2 * kappa * (gap[0] - gap) * 1e-9)
heating = thermal_res * mean_me * current
mean_heated = master(barrier_set, 0.0, 1.1, T + heating)[0]
paths = 10
mean_paths = trapezoid(np.clip(surv, 0, 1)**paths, v_grid)
T_hot = np.full(3, 358.15)
mean_hot = master(barrier_set, 0.0, 1.1, T_hot)[0]
retention = np.linalg.solve(generator(0.0, barrier_set, T_hot).T,
                            -np.ones(3))[0]
k_hot = hop_rates(states, 0.0, barrier_set, T_hot)[0]
assert abs(retention / np.sum((states + 1) / k_hot) - 1) < 1e-6
field = 10 * mean_me / gap                 # MV/cm
breakdown = 6.0                            # MV/cm, rough

print(f"Temperature {T:.0f} K, kT {1e3*thermal:.2f} meV, ramp {beta} V/s")
print(f"Attempt frequency {nu:.0e} 1/s, hop length {hop} nm")
print(f"Vacancy charge {charge} e, local field factor {local_factor}")
for i in states:
    print(f"Hop {i+1}: gap {gap[i]:.2f} nm, barrier {barrier_set[i]:.2f} eV, "
          f"lever {lever[i]:.3f} eV/V, theta {1e3*theta[i]:.1f} ms")
print(f"Samples per simulation: {samples}")
print(f"Mean switching voltage, master equation: {mean_me:.4f} V")
print(f"Mean switching voltage, exact simulation: {v_exact.mean():.4f} V")
print(f"Standard error of that mean: {1e3*standard_error(v_exact):.2f} mV")
print(f"Spread (standard deviation), master equation: {1e3*sd_me:.2f} mV")
print(f"Spread (standard deviation), simulation: {1e3*v_exact.std():.2f} mV")
print(f"Largest distance of the two distributions: {ks:.4f}")
print(f"Low barriers {barrier_low[0]:.2f} eV, mean switching voltage:")
print(f"  master equation {1e3*low_me:.2f} mV")
print(f"  rates at event time {1e3*low_exact.mean():.2f} mV")
print(f"  outdated channel rates {1e3*low_old.mean():.2f} mV")
print(f"Frozen at 0 V: rate {r_zero:.3e} 1/s, "
      f"mean first wait {1/r_zero/Julian_year:.1f} years")
print(f"Frozen at 0 V: chance of a first hop before 1.1 V "
      f"{-np.expm1(-r_zero*1.1/beta):.2e}")
print("First hop, mean wait from a given start voltage:")
for v, eps, exact, frozen in wait_rows:
    print(f"  {v:.2f} V: eps {eps:.4f}, exact {1e3*exact:.3f} ms, "
          f"frozen {1e3*frozen:.3f} ms, ratio {frozen/exact:.3f}")
print(f"Survival-curve distance at 1.00 V: {distance:.3e} "
      f"for eps {eps_small:.3e}")
print(f"Ramp started at {v_start:.2f} V, mean switching voltage:")
print(f"  exact {exact_start:.4f} V, frozen by quadrature "
      f"{frozen_start:.4f} V")
print(f"  frozen simulation {v_frozen.mean():.4f} V, standard error "
      f"{1e3*standard_error(v_frozen):.1f} mV")
print(f"One hop, midpoint 5 mV steps: shift {1e3*one_shift:.4f} mV")
print("Refreshed voltage, shift of mean switching voltage:")
for d, a, b in zip(steps, shift_start, shift_mid):
    print(f"  step {1e3*d:.0f} mV: start value {1e3*a:.3f} mV, "
          f"midpoint {1e3*b:.3f} mV")
print(f"Refreshed simulation, 50 mV steps: shift "
      f"{1e3*(v_refresh.mean()-mean_me):.2f} mV")
print(f"Rough inputs: current {1e6*current0:.0f} uA at 2.0 nm, "
      f"thermal resistance {thermal_res:.0e} K/W")
print(f"Rough inputs: tunnel barrier {tunnel_barrier:.1f} eV, "
      f"mass {mass_ratio} m_e")
print(f"Current before last hop {1e6*current[2]:.1f} uA")
print(f"Heating before first and last hop: {heating[0]:.2f}, "
      f"{heating[2]:.2f} K")
print(f"Shift by heating: {1e3*(mean_heated-mean_me):.1f} mV")
print(f"Shift by {paths} parallel paths: {1e3*(mean_paths-mean_me):.1f} mV")
print(f"Mean switching voltage at 85 C: {mean_hot:.4f} V")
print(f"Mean time to switch at 0 V and 85 C: "
      f"{retention/Julian_year:.1f} years")
print(f"Field at mean voltage, first and last gap: {field[0]:.2f}, "
      f"{field[2]:.2f} MV/cm")
print(f"Last field / rough breakdown field {breakdown:.0f} MV/cm: "
      f"{field[2]/breakdown:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature 300 K, kT 25.85 meV, ramp 0.5 V/s
Attempt frequency 1e+13 1/s, hop length 0.25 nm
Vacancy charge 2 e, local field factor 6.0
Hop 1: gap 2.00 nm, barrier 1.30 eV, lever 0.750 eV/V, theta 68.9 ms
Hop 2: gap 1.75 nm, barrier 1.38 eV, lever 0.857 eV/V, theta 60.3 ms
Hop 3: gap 1.50 nm, barrier 1.49 eV, lever 1.000 eV/V, theta 51.7 ms
Samples per simulation: 20000
Mean switching voltage, master equation: 0.8186 V
Mean switching voltage, exact simulation: 0.8186 V
Standard error of that mean: 0.14 mV
Spread (standard deviation), master equation: 19.12 mV
Spread (standard deviation), simulation: 19.16 mV
Largest distance of the two distributions: 0.0035
Low barriers 0.70 eV, mean switching voltage:
  master equation 39.58 mV
  rates at event time 39.65 mV
  outdated channel rates 41.73 mV
Frozen at 0 V: rate 1.449e-09 1/s, mean first wait 21.9 years
Frozen at 0 V: chance of a first hop before 1.1 V 3.19e-09
First hop, mean wait from a given start voltage:
  0.70 V: eps 15.1692, exact 162.509 ms, frozen 1045.748 ms, ratio 6.435
  0.80 V: eps 0.8337, exact 36.269 ms, frozen 57.475 ms, ratio 1.585
  0.90 V: eps 0.0458, exact 3.026 ms, frozen 3.159 ms, ratio 1.044
Survival-curve distance at 1.00 V: 6.811e-04 for eps 2.518e-03
Ramp started at 0.70 V, mean switching voltage:
  exact 0.8196 V, frozen by quadrature 1.2622 V
  frozen simulation 1.2584 V, standard error 3.6 mV
One hop, midpoint 5 mV steps: shift -0.0302 mV
Refreshed voltage, shift of mean switching voltage:
  step 10 mV: start value 4.861 mV, midpoint -0.139 mV
  step 20 mV: start value 9.454 mV, midpoint -0.546 mV
  step 50 mV: start value 22.302 mV, midpoint -3.538 mV
  step 100 mV: start value 41.052 mV, midpoint -11.208 mV
Refreshed simulation, 50 mV steps: shift 22.48 mV
Rough inputs: current 1 uA at 2.0 nm, thermal resistance 1e+06 K/W
Rough inputs: tunnel barrier 1.0 eV, mass 0.2 m_e
Current before last hop 9.9 uA
Heating before first and last hop: 0.82, 8.09 K
Shift by heating: -8.6 mV
Shift by 10 parallel paths: -32.1 mV
Mean switching voltage at 85 C: 0.6626 V
Mean time to switch at 0 V and 85 C: 9.0 years
Field at mean voltage, first and last gap: 4.09, 5.46 MV/cm
Last field / rough breakdown field 6 MV/cm: 0.91
ALL CHECKS PASSED
```
